# Vibrational Raman Scattering from Polarizability Derivatives: Conditions, Frequency and Errors: verification in Python

```python
# Kramers-Heisenberg-Dirac (KHD) tensor and its Placzek limit, atomic units.
#   alpha[r,s] = sum_n mu_r(f,n)mu_s(n,i)/(w_ni-wL) + mu_s(f,n)mu_r(n,i)/(w_ni+wS),
#   wS = wL-w_fi, T = -gL gS eS*.alpha.eL, dsigma/dOmega = wL wS^3/c^4 |eS*.alpha.eL|^2.
# Placzek: alpha -> <f|alpha(Q;wb)|i> -> alpha'(0) q0, wb=(wL+wS)/2, q0=(2 M wv)^(-1/2),
# alpha(Q;w) = clamped-nuclei polarizability, M = mode mass, wv = vibrational frequency.
# The exact tensor is real under time reversal; its antisymmetric part is O(M^-1/2) relative.
import numpy as np, sympy as sp
from numpy.linalg import eigh, inv, norm, svd, solve
from scipy import constants as sc
from pyscf import gto, scf, ao2mo, lib
from pyscf.data import elements
scf.hf.MUTE_CHKFILE = True
lib.num_threads(1)
rng = np.random.default_rng(7)
pc = sc.physical_constants
c_au, a0 = 1/sc.fine_structure, pc['Bohr radius'][0]
cm1 = pc['hartree-inverse meter relationship'][0]/100
amu = sc.atomic_mass/sc.m_e

def khd(E, mu, i, f, wL, wS=None):
    if wS is None:
        wS = wL - (E[f]-E[i])
    d1, d2 = E-E[i]-wL, E-E[i]+wS
    return np.array([[np.sum(a[f]*b[:, i]/d1) + np.sum(b[f]*a[:, i]/d2) for b in mu] for a in mu])
lower = lambda n: np.diag(np.sqrt(np.arange(1., n)), 1)
crand = lambda *s: rng.normal(size=s) + 1j*rng.normal(size=s)
kron3 = lambda a, b, c: np.kron(np.kron(a, b), c)
expo = lambda e1, e2: np.log(e2/e1)/np.log(4.)

# ---- molecule + two quantized modes, exact diagonalization, complex dipoles and polarizations
E5 = np.array([0, .11, .47, .63, .85]); wL, wS, g = .29, .18, 2e-4
mu5 = [(lambda m: (m+m.conj().T)/2)(crand(5, 5)) for _ in range(3)]
eL, eS = crand(3), crand(3); eL /= norm(eL); eS /= norm(eS)
a4, I4, I5 = lower(4), np.eye(4), np.eye(5); n4 = a4.T@a4
H = kron3(np.diag(E5), I4, I4) + wL*kron3(I5, n4, I4) + wS*kron3(I5, I4, n4) + 0j
for e, (x1, x2) in ((eL, (a4, I4)), (eS, (I4, a4))):
    t = -1j*g*kron3(sum(e[k]*mu5[k] for k in range(3)), x1, x2)
    H += t + t.conj().T
ev, V = eigh(H); P = [4, 17]              # |i,1L,0S> and |f,0L,1S>
sel = np.argsort(-np.sum(abs(V[P])**2, 0))[:2]
u, _, vh = svd(V[np.ix_(P, sel)]); U = u@vh
exact = -(U@np.diag(ev[sel]-wL)@U.conj().T)[1, 0]/g**2
form = eS.conj()@khd(E5, mu5, 0, 1, wL)@eL
assert abs(exact-form) < 1e-4*abs(form)
assert norm(khd(E5, mu5, 0, 1, wL) - khd(E5, mu5, 1, 0, wS).T.conj()) < 1e-12
print(f"two-mode test: -T/(gL gS) = {exact:.5f}, KHD = {form:.5f} a.u.")

# ---- golden rule, Thomson limit of a bound electron
w, vol = 1e4, 37.0
al = khd(np.arange(5)+.5, [(lower(5)+lower(5).T)/np.sqrt(2)], 0, 0, w)[0, 0]
dsig = 2*np.pi*(2*np.pi*w/vol*al)**2*vol*w**2/(2*np.pi*c_au)**3/(c_au/vol)
ct, wt = np.polynomial.legendre.leggauss(8)
sigT = dsig*2*np.pi*np.sum(wt*(1-ct**2))*a0**2
assert abs(sigT/pc['Thomson cross section'][0]-1) < 1e-6
assert abs(dsig/(w**4/c_au**4*al**2)-1) < 1e-12
print(f"Thomson limit: sigma = {sigT:.6e} m^2")

# ---- minimal coupling versus dipole coupling, 2D anharmonic well
N = 24; b = lower(N+4); xb = (b+b.T)/np.sqrt(2); pb = 1j*(b.T-b)/np.sqrt(2)
xp = [np.linalg.matrix_power(xb, k)[:N, :N] for k in range(5)]
p2 = (pb@pb).real[:N, :N]; p1 = pb[:N, :N]; K = np.kron
H = (K(p2+xp[2], xp[0]) + K(xp[0], p2+2.5*xp[2]))/2 + .05*K(xp[2], xp[1]) + .03*K(xp[1], xp[2]) \
    + .04*K(xp[3], xp[0]) + .02*(K(xp[4], xp[0]) + K(xp[0], xp[4]))
E2, V = eigh(H)
r2 = [V.T@K(xp[1], xp[0])@V, V.T@K(xp[0], xp[1])@V]
pm = [V.T@K(p1, xp[0])@V, V.T@K(xp[0], p1)@V]
wL = 1.35
for f in (0, 1):
    wS = wL-(E2[f]-E2[0])
    ref = -wL*wS*khd(E2, r2, 0, f, wL)
    on = norm(np.eye(2)*(f == 0) - khd(E2, pm, 0, f, wL) - ref)/norm(ref)
    ref = -wL*(wS+.1)*khd(E2, r2, 0, f, wL, wS+.1)
    off = norm(np.eye(2)*(f == 0) - khd(E2, pm, 0, f, wL, wS+.1) - ref)/norm(ref)
    assert on < 1e-6 and off > 1e-2
print(f"gauge test (Raman): rel. difference on shell {on:.1e}, wS off by 0.1: {off:.3f}")

# ---- commutator identity (a[H,b]+[a,H]b)/2 = a'b'/2M - {W,d}/4M
x, Ms = sp.symbols('x M'); fa, fb, fv, ps = [sp.Function(s)(x) for s in 'abvp']
Hop = lambda y: -y.diff(x, 2)/(2*Ms) + fv*y
Ws = fa*fb.diff(x) - fa.diff(x)*fb
lhs = (fa*(Hop(fb*ps)-fb*Hop(ps)) + fa*Hop(fb*ps) - Hop(fa*fb*ps))/2
rhs = fa.diff(x)*fb.diff(x)*ps/(2*Ms) - (Ws*ps.diff(x) + (Ws*ps).diff(x))/(4*Ms)
assert sp.expand(lhs-rhs) == 0

# ---- vibronic model H = p^2/2M + kQ^2/2 + D + Q L, dipoles X, Y in a diabatic basis
k0 = .5; D = np.diag([0, .30, .42, .55])
L = np.array([[0, .08, -.06, .05], [.08, .15, .04, 0], [-.06, .04, -.10, .03], [.05, 0, .03, .12]])
X = np.array([[.5, 1., .3, .6], [1., -.2, .4, .1], [.3, .4, .2, -.3], [.6, .1, -.3, .4]])
Y = np.array([[.2, .4, .9, -.5], [.4, .3, -.2, .5], [.9, -.2, -.4, .2], [-.5, .5, .2, .1]])
MU = [X, Y]; iu = np.triu_indices(4)
print(f"model: k = {k0} a.u., D = {np.diag(D).tolist()} hartree, wb = 0.1 hartree")
for nm, m in (("L", L), ("X", X), ("Y", Y)):
    print(f"model {nm} upper triangle by rows (a.u.): {m[iu].tolist()}")
Bt = np.zeros((4, 4)); Bt[0, 1], Bt[1, 2], Bt[0, 3] = .02, .03, -.02; Bt = 1j*(Bt-Bt.T)

def parts(Q, w, extra=0):
    Hq = D+Q*L+extra; e, U = eigh(Hq); gv = U[:, 0]*np.sign(U[0, 0].real)
    return gv, inv(Hq-(e[0]+w)*I4), inv(Hq-(e[0]-w)*I4)
def clamped(Q, w, extra=0):
    gv, Gp, Gm = parts(Q, w, extra)
    return np.array([[gv.conj()@(a@Gp@b+b@Gm@a)@gv for b in MU] for a in MU])
def basis(M, n=40):
    w0 = np.sqrt(k0/M); a = lower(n)
    return np.diag(w0*(np.arange(n)+.5)), (a+a.T)/np.sqrt(2*M*w0)
def exact_khd(M, wb, Ue=I4, extra=0, f=1):
    H0, Qm = basis(M); In = np.eye(len(H0)); rot = lambda m: Ue@m@Ue.conj().T
    E, V = eigh(K(I4, H0) + K(rot(D+extra), In) + K(rot(L), Qm))
    s = np.sign((V[:, 1].conj()@K(I4, Qm)@V[:, 0]).real) if f == 1 else 1.
    return s*khd(E, [V.conj().T@K(rot(m), In)@V for m in MU], 0, f, wb+(E[f]-E[0])/2), E[1]-E[0]
def born_opp(M, wb, wfi):
    H0, Qm = basis(M); q, Uq = eigh(Qm); H0 = Uq.T@H0@Uq
    eps, mu, dmu, prev = [], [], [], None
    for Q in q:
        e, U = eigh(D+Q*L)
        if prev is not None:
            U = U*np.sign(np.sum(U*prev, 0))
        prev = U; eps.append(e); mu.append([U[:, 0]@m@U for m in MU])
        dg = -U[:, 1:]@((U[:, 1:].T@L@U[:, 0])/(e[1:]-e[0]))
        dmu.append([2*dg@m@U[:, 0] for m in MU])
    eps, mu, dmu = map(np.array, (eps, mu, dmu))
    Ev, C = eigh(H0+np.diag(eps[:, 0])); ci, cf = C[:, 0], C[:, 1]; cf = cf*np.sign(cf@(q*ci))
    Em = (Ev[0]+Ev[1])/2; In = np.eye(len(q)); terms = []
    for e in range(4):
        He = H0+np.diag(eps[:, e])-Em*In; m = mu[:, :, e]
        terms.append([[(cf*m[:, r])@solve(He-wb*In, m[:, s]*ci) + (cf*m[:, s])@solve(He+wb*In, m[:, r]*ci)
                       for s in (0, 1)] for r in (0, 1)])
    avg = lambda w: sum(cf[j]*ci[j]*clamped(q[j], w) for j in range(len(q)))
    grd = -np.einsum('j,jr,js->rs', cf*ci, dmu, dmu)/(M*wb**2)
    return np.array(terms), avg(wb), avg(wb+wfi/2), grd
h = 1e-4; Dg = np.diag(D); keff = k0-2*np.sum(L[0, 1:]**2/Dg[1:])
deriv = lambda w: (clamped(h, w)-clamped(-h, w))/(2*h)
def anti_coeff(w):                      # antisymmetric xy part divided by wv*q0: full and BO
    av = {Q: parts(Q, w) for Q in (-h, 0., h)}; W = []
    for j in (1, 2):
        a = {Q: [av[Q][j]@m@av[Q][0] for m in MU] for Q in av}
        d = [(a[h][r]-a[-h][r])/(2*h) for r in (0, 1)]
        W.append(a[0.][0]@d[1]-d[0]@a[0.][1])
    gv, Gp, Gm = av[0.]; R0 = np.diag([0.]+list(1/Dg[1:])); O = X@Gp@Y+Y@Gm@X
    full = -((W[0]-W[1])/2 + gv@(O-O.T)@R0@(-R0@L@gv))
    def tm(Q):
        U = eigh(D+Q*L)[1]; U = U*np.sign(np.diag(U)); return np.array([U[:, 0]@m@U for m in MU])
    m0, dm = tm(0.), (tm(h)-tm(-h))/(2*h); we = m0[0]*dm[1]-dm[0]*m0[1]
    return full, -2*w*np.sum(we*Dg/(Dg**2-w**2)**2)
wb = .1; cfull, cbo = anti_coeff(wb); ap = deriv(wb); res = []
sym = lambda t: (t+t.T)/2
anti = lambda t: (t[0, 1]-t[1, 0])/2
print(f"k_eff = {keff:.5f} a.u.; alpha' xx,xy,yx,yy = {np.round(ap.ravel(), 5).tolist()} a.u.")
print(f"antisym coefficient A/(wv q0): full {cfull:.4f}, BO only {cbo:.4f} a.u.")
assert abs(ap[0, 1]-ap[1, 0]) < 1e-8
for M in (2000., 8000., 32000., 128000.):
    t, wfi = exact_khd(M, wb); terms, pl, plL, grd = born_opp(M, wb, wfi)
    wv = np.sqrt(keff/M); q0 = (2*M*wv)**-.5; n = norm(pl)
    r = [norm(sym(t)-pl)/n, norm(sym(t)-plL)/n, norm(pl-ap*q0)/n, abs(anti(t))/n,
         anti(t)/(cfull*wv*q0), anti(terms.sum(0))/(cbo*wv*q0), norm(sym(terms[0])-grd)/norm(grd)]
    res.append(r)
    if M == 2000.:
        print(f"M=2000: wv = {wv:.5f} hartree, w_fi = {wfi:.5f} hartree, q0 = {q0:.5f} bohr")
        for nm, m in (("exact KHD", t), ("<1|alpha(Q)|0>", pl), ("alpha' q0", ap*q0), ("ground-state term", terms[0])):
            print(f"  {nm} xx,xy,yx,yy = {np.round(m.ravel(), 5).tolist()} a.u.")
        lin01 = norm(t-ap*q0)/norm(t); pl01 = norm(t-pl)/norm(t)
    print(f"M={M:.0f}: rel err sym(wb) {r[0]:.2e}, sym(wL) {r[1]:.2e}, linear {r[2]:.2e}, antisym/norm {r[3]:.2e}")
    print(f"   antisym numeric/formula: full {r[4]:.4f}, BO {r[5]:.4f}; ground-term rel err {r[6]:.1e}")
ex = [expo(res[2][j], res[3][j]) for j in range(4)]
print("mass exponents sym(wb), sym(wL), linear, antisym:", np.round(ex, 3).tolist())
for got, want in zip(ex, (-1, -.5, -.5, -.5)):
    assert abs(got-want) < .08
assert abs(res[3][4]-1) < .03 and abs(res[3][5]-1) < .03 and res[3][6] < .02
assert abs(res[3][4]-1) < abs(res[0][4]-1)
assert abs(anti(exact_khd(2000., wb, f=0)[0])) < 1e-10          # Rayleigh tensor symmetric
Ue = np.linalg.qr(crand(4, 4))[0]
imrel = lambda t: norm((t*np.conj(t[0, 0])/abs(t[0, 0])).imag)/norm(t)
i0, iB = imrel(exact_khd(2000., wb, Ue)[0]), imrel(exact_khd(2000., wb, Ue, Bt)[0])
assert i0 < 1e-9 and iB > 1e-3
print(f"Im/norm of exact tensor in complex basis: time-even H {i0:.0e}, with time-odd term {iB:.4f}")
aB = clamped(.1, wb, Bt)
assert norm(aB-aB.conj().T) < 1e-10 and norm(aB-clamped(.1, wb, -Bt).T) < 1e-10 and abs(anti(aB)) > 1e-3
assert abs(anti(clamped(.1, 2e-3, Bt))/anti(clamped(.1, 1e-3, Bt))-2) < 1e-3
print(f"clamped, time-odd term, Q=0.1: alpha_xy = {aB[0,1]:.4f}, alpha_yx = {aB[1,0]:.4f} a.u.")
sig = [np.array([[0, 1], [1, 0]]), np.array([[0, -1j], [1j, 0]]), np.diag([1., -1.])]
H8 = K(D+.1*L, np.eye(2))+0j
for s in sig:
    m = .02*rng.normal(size=(4, 4)); H8 += K(1j*(m-m.T), s)
e8, U8 = eigh(H8); g2 = U8[:, :2]; X8, Y8 = K(X, np.eye(2)), K(Y, np.eye(2))
Gp, Gm = inv(H8-(e8[0]+wb)*np.eye(8)), inv(H8-(e8[0]-wb)*np.eye(8))
Oxy = g2.conj().T@(X8@Gp@Y8+Y8@Gm@X8)@g2; Oyx = g2.conj().T@(Y8@Gp@X8+X8@Gm@Y8)@g2
S2, A2 = (Oxy+Oyx)/2, (Oxy-Oyx)/2
assert e8[1]-e8[0] < 1e-12 and norm(S2-S2[0, 0]*np.eye(2)) < 1e-10 and abs(np.trace(A2)) < 1e-10 and norm(A2) > 1e-3
print(f"Kramers doublet: sym xy = {S2[0,0].real:.4f}, norm of antisym xy block = {norm(A2):.4f} a.u.")
q0 = (2*2000*np.sqrt(keff/2000))**-.5
t, wfi = exact_khd(2000., .24); pre = norm(t-deriv(.24)*q0)/norm(t)
t, wfi = exact_khd(2000., .02); low = norm(t-born_opp(2000., .02, wfi)[1])/norm(t)
assert pre > 2*lin01 and low > 2*pl01
print(f"M=2000 error of alpha' q0: wb=0.10 {lin01:.4f}, wb=0.24 {pre:.4f}")
print(f"M=2000 error of <1|alpha|0>: wb=0.10 {pl01:.4f}, wb=0.02 {low:.4f}")

# ---- N2, RHF and TDHF / aug-cc-pVDZ
def n2(R, check=False):
    mol = gto.M(atom=[['N', (0, 0, -R/2)], ['N', (0, 0, R/2)]], unit='Bohr', basis='aug-cc-pvdz', verbose=0)
    eri = mol.intor('int2e', aosym='s8'); mf = scf.RHF(mol); mf._eri = eri; mf.conv_tol = 1e-11
    e = mf.kernel(); assert mf.converged
    o, v = mf.mo_coeff[:, :7], mf.mo_coeff[:, 7:]; nv = v.shape[1]; n = 7*nv
    ov = ao2mo.incore.general(eri, (o, v, o, v), compact=False).reshape(7, nv, 7, nv)
    oo = ao2mo.incore.general(eri, (o, o, v, v), compact=False).reshape(7, 7, nv, nv)
    A = np.diag((mf.mo_energy[None, 7:]-mf.mo_energy[:7, None]).ravel()) + (2*ov-oo.transpose(0, 2, 1, 3)).reshape(n, n)
    B = (2*ov-ov.transpose(0, 3, 2, 1)).reshape(n, n)
    s, Us = eigh(A-B); assert s[0] > 0; Sq = (Us*np.sqrt(s))@Us.T
    om2, T = eigh(Sq@(A+B)@Sq); assert om2[0] > 0
    r = mol.intor('int1e_r'); fo = 4*(np.array([(o.T@r[j]@v).ravel() for j in range(3)])@Sq@T)**2
    if check:
        h0, F = mf.get_hcore(), 2e-3
        for j in (0, 2):
            ee = []
            for sg in (1, -1):
                m2 = scf.RHF(mol); m2._eri = eri; m2.conv_tol = 1e-11
                m2.get_hcore = lambda *a, hh=h0+sg*F*r[j]: hh
                ee.append(m2.kernel(mf.make_rdm1()))
            ff, sos = -(ee[0]+ee[1]-2*e)/F**2, np.sum(fo[j]/om2)
            assert abs(ff/sos-1) < 3e-4      # fourth-order field term ~ gamma F^2/12
            print(f"N2 R={R:.2f} bohr static alpha_{'xyz'[j]*2}: finite field {ff:.4f}, TDHF {sos:.4f} a.u.")
    return e, om2, fo
Rs = 2.04+.07*np.arange(-3, 4); dat = [n2(R, j == 3) for j, R in enumerate(Rs)]
fit = lambda y: np.polynomial.Polynomial.fit(Rs, y, 6)
Vp = fit([d[0] for d in dat]); Re = 2.04
for _ in range(20):
    Re -= Vp.deriv()(Re)/Vp.deriv(2)(Re)
mN = elements.COMMON_ISOTOPE_MASSES[7]; M = mN*amu/2; kf = Vp.deriv(2)(Re)
wv = np.sqrt(kf/M); q0 = (2*M*wv)**-.5; wL = 1e7/532/cm1; wS = wL-wv; wb = wL-wv/2
alp = lambda w, j: fit([np.sum(d[2][j]/(d[1]-w*w)) for d in dat])
bright = np.sqrt(dat[3][1][dat[3][2].mean(0) > 1e-3][0])
print(f"N2: atomic mass {mN:.4f} u, M = {M:.1f} m_e, Re = {Re:.4f} bohr, k = {kf:.4f} a.u.")
print(f"wv = {wv:.6f} hartree = {wv*cm1:.1f} cm^-1, q0 = {q0:.5f} bohr")
print(f"532 nm: wL = {wL:.6f}, wS = {wS:.6f}, wb = {wb:.6f} hartree")
print(f"lowest bright state (R=2.04) {bright:.4f} hartree; wv/(D-wb) = {wv/(bright-wb):.4f}, wv/wb = {wv/wb:.4f}")
print(f"alpha(Re;wb): par {alp(wb,2)(Re):.4f}, perp {alp(wb,0)(Re):.4f} a.u.")
for nm, w in (("0", 0.), ("wL", wL), ("wb", wb)):
    dpar, dper = alp(w, 2).deriv()(Re), alp(w, 0).deriv()(Re)
    print(f"dalpha/dR at w={nm}: par {dpar:.4f}, perp {dper:.4f} bohr^2")
am, ga = (dpar+2*dper)/3, dpar-dper
a = lower(10); q, Uq = eigh(q0*(a+a.T))
Ev, C = eigh(Uq.T@np.diag(wv*(np.arange(10)+.5))@Uq + np.diag(Vp(Re+q)-Vp(Re)-kf*q**2/2))
cc = C[:, 0]*C[:, 1]; cc = cc*np.sign(cc@q)
for nm, j, d in (("par", 2, dpar), ("perp", 0, dper)):
    an = cc@alp(wb, j)(Re+q); assert abs(an/(d*q0)-1) < .05
    print(f"transition polarizability {nm}: alpha' q0 = {d*q0:.5f}, anharmonic = {an:.5f} a.u.")
print(f"anharmonic fundamental = {(Ev[1]-Ev[0])*cm1:.1f} cm^-1")
ph = np.arange(12)*np.pi/6; nx = np.sqrt(1-ct**2)[:, None]*np.cos(ph); nz = ct[:, None]+0*nx
avg = lambda y: np.sum(wt[:, None]*y)/24
zz, xz = (45*am**2+4*ga**2)/45, 3*ga**2/45
assert abs(avg((dper+ga*nz**2)**2)/zz-1) < 1e-12 and abs(avg((ga*nx*nz)**2)/xz-1) < 1e-12
print(f"a' = {am:.4f}, gamma' = {ga:.4f} bohr^2; <ZZ^2> = {zz:.4f}, <XZ^2> = {xz:.4f} bohr^4")
print(f"depolarization ratio = {xz/zz:.4f}")
print(f"Raman activity = {45*(zz+xz)/M*amu*(a0*1e10)**4:.3f} A^4/u")
pref = wL*wS**3/c_au**4; ds = pref*(zz+xz)*q0**2
print(f"wL wS^3/c^4 = {pref:.4e} bohr^-4")
print(f"dsigma/dOmega (90 deg, both pol.) = {ds:.4e} bohr^2/sr = {ds*(a0*100)**2:.4e} cm^2/sr")
print("PASS")
```

It prints:

```
two-mode test: -T/(gL gS) = 1.44242+0.10903j, KHD = 1.44240+0.10904j a.u.
Thomson limit: sigma = 6.652459e-29 m^2
gauge test (Raman): rel. difference on shell 3.6e-13, wS off by 0.1: 0.370
model: k = 0.5 a.u., D = [0.0, 0.3, 0.42, 0.55] hartree, wb = 0.1 hartree
model L upper triangle by rows (a.u.): [0.0, 0.08, -0.06, 0.05, 0.15, 0.04, 0.0, -0.1, 0.03, 0.12]
model X upper triangle by rows (a.u.): [0.5, 1.0, 0.3, 0.6, -0.2, 0.4, 0.1, 0.2, -0.3, 0.4]
model Y upper triangle by rows (a.u.): [0.2, 0.4, 0.9, -0.5, 0.3, -0.2, 0.5, -0.4, 0.2, 0.1]
k_eff = 0.43110 a.u.; alpha' xx,xy,yx,yy = [-2.60147, -2.98328, -2.98328, -0.90347] a.u.
antisym coefficient A/(wv q0): full 3.1377, BO only 4.1876 a.u.
M=2000: wv = 0.01468 hartree, w_fi = 0.01467 hartree, q0 = 0.13049 bohr
  exact KHD xx,xy,yx,yy = [-0.30621, -0.37146, -0.38514, -0.12207] a.u.
  <1|alpha(Q)|0> xx,xy,yx,yy = [-0.31003, -0.37886, -0.37886, -0.12135] a.u.
  alpha' q0 xx,xy,yx,yy = [-0.33947, -0.38929, -0.38929, -0.1179] a.u.
  ground-state term xx,xy,yx,yy = [0.00302, 0.00167, 0.00105, -0.00074] a.u.
M=2000: rel err sym(wb) 6.28e-03, sym(wL) 6.47e-02, linear 5.25e-02, antisym/norm 1.08e-02
   antisym numeric/formula: full 1.1375, BO 1.2010; ground-term rel err 3.9e-02
M=8000: rel err sym(wb) 1.44e-03, sym(wL) 2.95e-02, linear 2.56e-02, antisym/norm 4.91e-03
   antisym numeric/formula: full 1.0528, BO 1.0798; ground-term rel err 9.3e-03
M=32000: rel err sym(wb) 3.47e-04, sym(wL) 1.41e-02, linear 1.26e-02, antisym/norm 2.36e-03
   antisym numeric/formula: full 1.0228, BO 1.0351; ground-term rel err 2.3e-03
M=128000: rel err sym(wb) 8.55e-05, sym(wL) 6.90e-03, linear 6.28e-03, antisym/norm 1.16e-03
   antisym numeric/formula: full 1.0105, BO 1.0165; ground-term rel err 5.8e-04
mass exponents sym(wb), sym(wL), linear, antisym: [-1.011, -0.516, -0.505, -0.512]
Im/norm of exact tensor in complex basis: time-even H 7e-15, with time-odd term 0.0528
clamped, time-odd term, Q=0.1: alpha_xy = 2.9761-0.2680j, alpha_yx = 2.9761+0.2680j a.u.
Kramers doublet: sym xy = 2.8999, norm of antisym xy block = 1.1433 a.u.
M=2000 error of alpha' q0: wb=0.10 0.0608, wb=0.24 0.1717
M=2000 error of <1|alpha|0>: wb=0.10 0.0166, wb=0.02 0.5351
N2 R=2.04 bohr static alpha_xx: finite field 9.3866, TDHF 9.3865 a.u.
N2 R=2.04 bohr static alpha_zz: finite field 14.4522, TDHF 14.4519 a.u.
N2: atomic mass 14.0031 u, M = 12763.0 m_e, Re = 2.0377 bohr, k = 1.9833 a.u.
wv = 0.012466 hartree = 2735.9 cm^-1, q0 = 0.05606 bohr
532 nm: wL = 0.085645, wS = 0.073180, wb = 0.079412 hartree
lowest bright state (R=2.04) 0.5267 hartree; wv/(D-wb) = 0.0279, wv/wb = 0.1570
alpha(Re;wb): par 14.6695, perp 9.4904 a.u.
dalpha/dR at w=0: par 12.0771, perp 3.7126 bohr^2
dalpha/dR at w=wL: par 12.6065, perp 3.8156 bohr^2
dalpha/dR at w=wb: par 12.5298, perp 3.8008 bohr^2
transition polarizability par: alpha' q0 = 0.70241, anharmonic = 0.70811 a.u.
transition polarizability perp: alpha' q0 = 0.21307, anharmonic = 0.21395 a.u.
anharmonic fundamental = 2713.7 cm^-1
a' = 6.7104, gamma' = 8.7290 bohr^2; <ZZ^2> = 51.8029, <XZ^2> = 5.0797 bohr^4
depolarization ratio = 0.0981
Raman activity = 28.668 A^4/u
wL wS^3/c^4 = 9.5177e-14 bohr^-4
dsigma/dOmega (90 deg, both pol.) = 1.7014e-14 bohr^2/sr = 4.7644e-31 cm^2/sr
PASS
```
